# Overhauser field and dephasing time of a GaAs dot at large N

## Two fields from the same nuclei

An electron in a GaAs quantum dot touches about a million nuclear spins. If all of them point the same way, they act on the electron spin like a magnetic field of 5.3 T. If they point at random, the field left over has a root-mean-square component of 4.0 mT along any one axis, smaller by a factor \(7.5\times10^{-4}\). Yet in an external field well above this value, the small remainder reduces the averaged spin coherence to \(1/e\) in 9.3 ns.

Both results follow from one coupling constant, 90 µeV. The strong field is a sum of equal signs and does not depend on the number of nuclei \(N\). The weak field is a random sum and falls as \(N^{-1/2}\). The decay law is the leading term of an expansion in \(1/N\), and the next term shows how good that leading term is.

## Model and conventions

The electron has spin \(1/2\), and each nucleus has spin \(I=3/2\), as do the stable isotopes of gallium and arsenic. With dimensionless spin operators, the contact interaction in an external field \(B\) along \(z\) is

\[
H=E_Z S_z+\sum_k A_k\,\mathbf S\cdot\mathbf I_k,\qquad E_Z=g\mu_B B,
\]
\[
A_k=A\,w_k,\qquad \sum_k w_k=1 .
\]

The weight \(w_k\) is the share of the electron's envelope density that falls on site \(k\); the density of the Bloch function at the nucleus is contained in \(A\). The total coupling is \(A=90\) µeV, and the factor \(I\) is not included in it. Arsenic and the two gallium isotopes have different couplings; for now \(A\) is their abundance-weighted average.

The number of nuclei needs a definition, because the electron density has no sharp edge. The participation number

\[
N=\frac{1}{\sum_k w_k^2}
\]

equals the plain count when all occupied sites have equal weight. The estimate takes \(N=10^6\) in this sense. It also takes \(|g|=0.44\), a rounded value for conduction electrons in GaAs, where \(g\) is negative.

Define the nuclear operator \(\mathbf h=\sum_k A_k\mathbf I_k\), which has the unit of energy. Then \(H=E_ZS_z+\mathbf h\cdot\mathbf S\). In a large external field the component \(h_z\) changes the precession frequency directly, while the transverse components only tilt the precession axis slightly. The leading Hamiltonian is therefore

\[
H_0=(E_Z+h_z)S_z .
\]

The size of what has been dropped is estimated below. Under \(H_0\) every \(I_{kz}\) is conserved. Other processes that change the nuclear \(z\) components, such as the interaction between nuclei, are assumed to be slow compared with a single run.

## Full polarization

When every nucleus has \(I_{kz}=I\),

\[
h_z=\sum_k A w_k I=AI\sum_k w_k=AI .
\]

The normalization of the weights removes any dependence on the size or shape of the dot. The corresponding field has magnitude

\[
B_{\max}=\frac{AI}{|g|\mu_B}.
\]

With \(\mu_B=57.88\) µeV/T,

\[
AI=90\times1.5=135\ \text{µeV},\qquad
B_{\max}=\frac{135}{0.44\times57.88}\ \text{T}=5.3\ \text{T}.
\]

The sign follows from writing \(E_Z+h_z=g\mu_B(B+h_z/g\mu_B)\). Since \(A>0\) and \(g<0\), the effective field points opposite to the nuclear polarization. It is a field for the electron spin, representing the contact interaction; it is not a magnetic field of 5.3 T filling the dot.

**The transverse correction.** The state with the electron up and all nuclei up is an eigenstate of the full \(H\), since no spin can be raised. The state with the electron down and all nuclei up is not. The transverse coupling is \(\tfrac12\sum_kA_k(S_+I_{k-}+S_-I_{k+})\), and \(I_-|3/2\rangle=\sqrt3\,|1/2\rangle\), so this state is connected to those with the electron up and nucleus \(k\) lowered by the element \(\sqrt3A_k/2\).

The two energies are

\[
E_{\downarrow}=-\frac{E_Z+AI}{2},\qquad
E_{\uparrow,k}=\frac{E_Z+AI-A_k}{2}.
\]

Second-order perturbation theory adds \(\sum_k(3A_k^2/4)/(E_\downarrow-E_{\uparrow,k})\) to the electron-down state. The electron splitting, electron up minus electron down, becomes

\[
\Delta=E_Z+AI+\frac34\sum_k\frac{A_k^2}{E_Z+AI-A_k/2}+\dots
\]

Since \(\sum_kA_k^2=A^2/N\), the correction is of order \(1/N\). The expansion fails if the external field nearly cancels the Overhauser field, because then \(E_Z+AI\) is close to zero.

A model with four nuclei makes the correction visible. Take \(E_Z>0\) and equal couplings \(A/4\), so that \(\sum_kA_k^2=A^2/4\). The random energy \(\sigma\), derived in the next section, is then \(\sqrt{5/16}\,A=0.559A\). For \(E_Z=50\sigma=28.0A\), the correction is

\[
\frac{(3/4)(1/4)A}{28.0+1.5-0.125}=0.0064A .
\]

The diagonalized model, whose four couplings are slightly unequal, gives a shift of \(1.5065A\) instead of \(1.5A\), in agreement with this estimate.

## Random nuclei

Now let the nuclei be uncorrelated and at a temperature high compared with their Zeeman energy. Each of the four values \(m=\pm\tfrac12,\pm\tfrac32\) then has probability \(1/4\). The mean of \(m\) is zero, and

\[
\langle m^2\rangle=\frac14\left(2\cdot\frac14+2\cdot\frac94\right)=\frac54=\frac{I(I+1)}3 .
\]

Because different nuclei are independent, the cross terms in \(\langle h_z^2\rangle\) vanish:

\[
\sigma^2\equiv\langle h_z^2\rangle=A^2\sum_kw_k^2\,\langle m^2\rangle
=\frac{5A^2}{4N}.
\]

The participation number enters here because the variance contains the squares of the weights. For the dot,

\[
\sigma=90\sqrt{\frac{1.25}{10^6}}\ \text{µeV}=0.101\ \text{µeV},
\]
\[
\sigma_B=\frac{\sigma}{|g|\mu_B}=4.0\ \text{mT}.
\]

The ratio of the two fields does not contain \(A\) or \(g\):

\[
\frac{\sigma_B}{B_{\max}}=\frac{1}{I}\sqrt{\frac{I(I+1)}{3N}}
=\sqrt{\frac{I+1}{3IN}}=7.5\times10^{-4}.
\]

It is somewhat below \(N^{-1/2}=10^{-3}\), because the root-mean-square projection \(\sqrt{5/4}\) is smaller than the maximum projection \(3/2\).

## The averaged coherence

Prepare the electron spin perpendicular to \(z\), let it precess for a time \(t\), and average over many runs with fresh nuclear configurations. From \([S_z,S_+]=S_+\), the Heisenberg equation under \(H_0\) is

\[
\frac{dS_+}{dt}=\frac{i}{\hbar}[H_0,S_+]=\frac{i}{\hbar}(E_Z+h_z)S_+,
\]
\[
S_+(t)=e^{iE_Zt/\hbar}\,e^{ih_zt/\hbar}\,S_+(0).
\]

The first phase is common to all runs. The coherence \(C(t)\), normalized to \(C(0)=1\), is the average of the second. Independence turns it into a product:

\[
C(t)=\prod_k\left\langle e^{imx_k}\right\rangle
=\prod_k\frac{\cos(x_k/2)+\cos(3x_k/2)}2,
\qquad x_k=\frac{A_kt}\hbar .
\]

The sine parts have cancelled between \(m\) and \(-m\). No large-\(N\) approximation has been made in this product.

### Expansion for small single-nucleus phases

One nucleus turns the electron by a small angle during the decay. The average for one nucleus can therefore be expanded in \(x_k\). The fourth moment is

\[
\langle m^4\rangle=\frac14\left(2\cdot\frac1{16}+2\cdot\frac{81}{16}\right)=\frac{41}{16},
\]

and hence

\[
\langle\cos mx\rangle
=1-\frac{\langle m^2\rangle}{2}x^2+\frac{\langle m^4\rangle}{24}x^4+\dots
=1-\frac58x^2+\frac{41}{384}x^4+\dots
\]

Using \(\ln(1+u)=u-u^2/2+\dots\), the square of the quadratic term contributes \(-\tfrac12(25/64)x^4=-(75/384)x^4\). Thus

\[
\ln\langle\cos mx\rangle=-\frac58x^2+\frac{41-75}{384}x^4+\dots
=-\frac58x^2-\frac{17}{192}x^4+\dots
\]

Summing over nuclei gives

\[
\ln C=-\frac58\left(\frac{At}{\hbar}\right)^2\sum_kw_k^2
-\frac{17}{192}\left(\frac{At}{\hbar}\right)^4\sum_kw_k^4+\dots
\]

### Leading term

The first sum is \(1/N\), and \(5A^2/(8N)=\sigma^2/2\). The leading result is

\[
C(t)\simeq e^{-\sigma^2t^2/(2\hbar^2)}=e^{-(t/T_2^*)^2},
\]
\[
T_2^*=\frac{\sqrt2\,\hbar}{\sigma}
=\frac{\hbar\sqrt{2N}}{A\sqrt{I(I+1)/3}} .
\]

The factor \(\sqrt2\) belongs to the definition of \(T_2^*\) as the \(1/e\) time. With \(\hbar=0.6582\) µeV ns,

\[
\frac\hbar\sigma=6.54\ \text{ns},\qquad
T_2^*=\sqrt2\times6.54\ \text{ns}=9.3\ \text{ns}.
\]

The coherence is 0.95 after 2 ns, 0.75 after 5 ns, 0.31 after 10 ns and 0.009 after 20 ns. It starts quadratically in time, since every run begins with the same phase and the phase differences grow in proportion to \(t\).

### First correction in \(1/N\)

The fourth-order term depends on the shape of the electron density. Consider \(L\) identical layers with a Gaussian density of standard deviation \(s\) in each direction of the plane. Measure \(s\) in site spacings, with one nucleus per unit area in each layer. For \(s\gg1\), sums over sites become integrals, and normalization gives

\[
w(r)=\frac{e^{-r^2/(2s^2)}}{2\pi s^2L}.
\]

For a power \(p\), the plane integral of \(e^{-pr^2/(2s^2)}\) is \(2\pi s^2/p\). Therefore

\[
\sum_kw_k^p=L\,\frac{1}{(2\pi s^2L)^p}\,\frac{2\pi s^2}{p}
=\frac{1}{p\,(2\pi s^2L)^{p-1}} .
\]

Setting \(p=2\) gives \(N=4\pi s^2L\), so \(2\pi s^2L=N/2\). Setting \(p=4\) then gives

\[
\sum_kw_k^4=\frac14\left(\frac2N\right)^3=\frac2{N^3}.
\]

Introduce \(\tau=t/T_2^*\). The leading exponent gives \((5/8N)(At/\hbar)^2=\tau^2\), or \((At/\hbar)^2=8N\tau^2/5\). The correction becomes

\[
-\frac{17}{192}\cdot\frac{64N^2\tau^4}{25}\cdot\frac2{N^3}
=-\frac{34}{75N}\tau^4,
\]

and the coherence with its first correction is

\[
\ln C=-\tau^2-\frac{34}{75N}\tau^4+O\!\left(\frac{\tau^6}{N^2}\right).
\]

The order of the remainder follows from the same sum with \(p=6\): \((At/\hbar)^6\propto N^3\tau^6\), while \(\sum_kw_k^6\propto N^{-5}\).

To find the corrected \(1/e\) time, set \(\ln C=-1\) and \(\tau=1+\epsilon\). To first order in the small quantities, \(1+2\epsilon+34/(75N)=1\), so

\[
t_{1/e}=T_2^*\left(1-\frac{17}{75N}+\dots\right).
\]

The correction shortens the time because the distribution of one projection \(m\) has a negative fourth cumulant, \(\langle m^4\rangle-3\langle m^2\rangle^2=-17/8\). For \(N=10^6\) the relative change is \(-2.3\times10^{-7}\), far below the uncertainty of the inputs.

The numerical check finds the \(1/e\) time from the full product on a lattice with 40 layers and \(s=44.6\). It gives 9.251 ns, equal to the leading formula at the printed precision. For \(N=10^5\) the product gives 2.925 ns, shorter by \(\sqrt{10}\), as the leading law requires. These tests have a relative tolerance of \(10^{-4}\); they confirm the leading law but do not resolve the \(1/N\) term.

The expansion also has a limit in time. The correction changes \(C\) by a small fraction of its value as long as \(\tau^4\ll N\). For a million nuclei this covers the whole range in which the signal is appreciable. With a few strongly coupled nuclei, the product must be used instead.

## How large the external field must be

For many nuclei, \(\mathbf h\) can be treated as an ordinary random vector. Its components do not commute, but \([h_x,h_y]=i\sum_kA_k^2I_{kz}\) has a root-mean-square size

\[
A^2\sqrt{\frac54\sum_kw_k^4}=A^2\sqrt{\frac5{2N^3}}
=\sqrt{\frac8{5N}}\;\sigma^2 ,
\]

which is small compared with \(\sigma^2\). Take this vector as static during the decay. The precession energy, with the sign of \(E_Z\), is

\[
E_Z\sqrt{\left(1+\frac{h_z}{E_Z}\right)^2+\frac{h_\perp^2}{E_Z^2}}
=E_Z+h_z+\frac{h_\perp^2}{2E_Z}+\dots,
\]

where \(h_\perp^2=h_x^2+h_y^2\). Since \(\langle h_\perp^2\rangle=2\sigma^2\), the last term shifts the mean precession energy by \(\sigma^2/E_Z\). To first order in \(1/E_Z\), and with independent components of \(\mathbf h\), it multiplies the average by

\[
1+i\eta,\qquad \eta=\frac{\sigma^2t}{\hbar E_Z}.
\]

This is a phase factor to first order; the modulus changes at second order. At \(t=T_2^*\), \(\sigma t/\hbar=\sqrt2\), so \(|\eta|=\sqrt2\,\sigma/|E_Z|\).

The tilt of the precession axis is an angle of about \(h_\perp/|E_Z|\). Effects linear in it vanish on averaging over the direction of \(\mathbf h_\perp\), leaving changes of order \(\sigma^2/E_Z^2\). The condition for the longitudinal model over the decay time is therefore

\[
|E_Z|\gg\sigma,\qquad\text{or}\qquad B\gg\sigma_B=4.0\ \text{mT}.
\]

At \(|E_Z|=50\sigma\), which is 198 mT for this dot, \(\sigma^2/E_Z^2=4\times10^{-4}\). The four-nucleus model with the full coupling \(\mathbf S\cdot\mathbf I_k\) gives a modulus \(|C|\) whose largest departure from the modulus of the product is \(7.2\times10^{-4}\) at this ratio, on the sampled times up to \(2\hbar/\sigma\). The value comes from the first sampled time, \(\sigma t/\hbar=0.05\). The part of the spin along the tilted axis does not precess, so at early times the modulus is \(1-(\sigma^2/E_Z^2)(1-\cos(E_Zt/\hbar))\); this gives \(4\times10^{-4}(1-\cos 2.5)=7.2\times10^{-4}\) and peaks at \(2\sigma^2/E_Z^2\). The non-precessing part does not decay, so it matters more once the signal itself has become small. A comparison of moduli does not see the first-order phase \(\eta\). For many nuclei the estimate above gives \(2/50=0.04\) at the last time; for only four nuclei it fixes the order of magnitude, not the value.

At zero external field the longitudinal model fails: the largest departure in the same test is 0.31. For many nuclei the static-vector picture shows how. Let \(\mathbf n\) be the direction of \(\mathbf h\) and let the spin start along \(x\). The spin component along \(\mathbf n\) does not precess, while the rest turns at the frequency \(|\mathbf h|/\hbar\), so the projection on \(x\) is \(n_x^2+(1-n_x^2)\cos(|\mathbf h|t/\hbar)\), with \(\langle n_x^2\rangle=1/3\). Put \(u=\sigma t/\hbar\) and \(a=|\mathbf h|/\sigma\). Averaging \(e^{ih_zt/\hbar}\) over directions first gives \(\langle\sin(au)/(au)\rangle=e^{-u^2/2}\); multiplying by \(u\) and differentiating gives \(\langle\cos au\rangle=(1-u^2)e^{-u^2/2}\). The signal is therefore \(\tfrac13+\tfrac23(1-u^2)e^{-u^2/2}\). It starts as \(1-u^2\), against \(1-u^2/2\) for the product, because two components of \(\mathbf h\) turn the spin instead of one. It is 0.33 against 0.61 at \(u=1\) and 0.06 against 0.14 at \(u=2\), so in the sampled range the signal lies below the product. It passes a minimum of 0.04 at \(u=\sqrt3\) and then climbs back to one third, where it stays while the nuclei are fixed.

## What the 9 ns measures

In one run with definite \(I_{kz}\), the longitudinal model gives steady precession without loss of amplitude. The signal disappears in the average because the frequency differs from run to run. An ideal \(\pi\) pulse at time \(t/2\) reverses the sign of the phase already gathered, and the total becomes

\[
-\frac{h_z}{\hbar}\frac t2+\frac{h_z}{\hbar}\frac t2=0 .
\]

In the longitudinal model static nuclei thus produce no decay of this echo; static transverse components, by tilting the precession axis, leave a small loss that scales as \(\sigma^2/E_Z^2\) and can be several times this ratio. What limits the echo is motion of the nuclei and other processes outside this estimate.

The two main numbers also belong to different nuclear states. With full polarization each \(I_{kz}\) is fixed, so \(h_z\) has no variance and this source of dephasing is absent. The 5.3 T field and the 9.3 ns decay do not occur together.

## How firm is the estimate?

The meaning of "a million nuclei" matters far more than the \(1/N\) correction. In the Gaussian dot the density falls to \(1/e\) of its central value at \(r^2=2s^2\). The number of nuclei inside this contour is

\[
L\,\pi(2s^2)=2\pi s^2L=\frac N2 .
\]

The lattice count is \(5.01\times10^5\) for \(N=10^6\). If the million refers to nuclei inside the contour, the participation number is two million, and \(T_2^*\) becomes 13 ns. The full Overhauser field stays the same.

A difference between the elements has a smaller effect. Suppose half the sites, evenly mixed, have \(A_k=A(1+\delta)w_k\) and the other half \(A_k=A(1-\delta)w_k\). The average coupling and \(B_{\max}\) are unchanged, while the variance gains the factor

\[
\frac{(1+\delta)^2+(1-\delta)^2}{2}=1+\delta^2 .
\]

Hence \(T_2^*\) is divided by \(\sqrt{1+\delta^2}\). For a chosen contrast \(\delta=0.2\), the lattice product gives 9.07 ns, a reduction of 2%. This contrast is generous: in GaAs most of the spread lies between the two gallium isotopes, and the root-mean-square spread of the tabulated couplings over all three species is about 0.1 of their mean.

For a dot with total coupling 90 µeV and a participation number of a million, \(T_2^*\) is thus close to 10 ns. The dependence \(T_2^*\propto\sqrt N/A\) carries the estimate to other dots, provided that the nuclei are unpolarized and uncorrelated, many of them take part, and the external field is well above the random nuclear field.

## Numbers as computed

```
total coupling A = 90.0 micro-eV
participation number N = 1.000e+06
nuclear spin I = 1.5
size of g factor = 0.44
hbar = 0.65821 micro-eV ns
Bohr magneton = 57.8838 micro-eV/T
mean square of I_z = 1.2500
full Overhauser energy A I = 135.00 micro-eV
full Overhauser field = 5.301 T
random energy sigma = 0.10062 micro-eV
random field sigma_B = 3.951 mT
random over full field = 7.454e-04
hbar/sigma = 6.541 ns
T2* from formula = 9.251 ns
T2* from lattice product = 9.251 ns
coherence at 2 ns: product 0.95434, Gaussian 0.95434
coherence at 5 ns: product 0.74667, Gaussian 0.74667
coherence at 10 ns: product 0.31083, Gaussian 0.31083
coherence at 20 ns: product 0.00933, Gaussian 0.00933
lattice dot: layers = 40
lattice dot: width s = 44.60 site spacings
lattice dot: N from weights = 1.0000e+06
nuclei inside 1/e density contour = 5.0068e+05
T2* for N = 2e6, formula = 13.083 ns
T2* for N = 1e5, lattice product = 2.925 ns
species contrast delta = 0.20
T2* with two species, lattice = 9.071 ns
four nuclei: Zeeman energy / sigma = 50
same ratio in the dot: field = 197.5 mT
four nuclei: largest coherence error, high field = 0.00072
four nuclei: largest coherence error, zero field = 0.308
four nuclei: polarized shift / A = 1.5065
```
